**Ultrasoft time evolution: stationary action and conserved S-overlaps**

For fixed ions, the action with the ultrasoft overlap S is stationary on i S dψ/dt = Hψ, where ψ are the smooth orbitals and H is the derivative of the adiabatic energy. The program solves this equation for a one-dimensional, four-electron model in a light pulse, using a Runge–Kutta method that does not impose conservation. It asserts that the S-overlaps and the electron number stay constant, that the ordinary overlap of the two orbitals becomes nonzero, that the ordinary norms stay within the bounds set by the eigenvalues of S, and that the energy is constant after the pulse; the printed ranges show that each ordinary norm changes. It also asserts that the first variation of the action is negligible on the true path compared with a path that omits S; the output gives about −1×10⁻⁷ ħ against −1.87 ħ. For constant H, the matrix U = exp(−iS⁻¹Ht) is asserted to satisfy U†SU = S and to agree with both its spectral form and direct integration. For a time-dependent H, the error of the midpoint product falls by a factor of 4.0 when the step is halved, whereas a single averaged exponential preserves the S-overlaps but gives a wrong state. Further assertions cover the optical kick and moving projectors, for which the unmodified equation loses the norm and a term with half of dS/dt restores it.

## Verification by program

```python
"""
Result under test: for fixed ions the action
    A = int dt { sum_n f Re<psi_n| i S d/dt psi_n> - E[psi,t] }
is stationary on i S dpsi/dt = H psi; this motion conserves <psi_m|S|psi_n>,
and for constant H the propagator U = exp(-i S^-1 H t) obeys U^dagger S U = S.

Symbols: S = 1 + sum_ij q_ij |beta_i><beta_j| is the ultrasoft overlap,
Q_ij(x) are augmentation charges with integrals q_ij, f is the occupation,
H is the derivative of the energy E, with screened coefficients D_ij.
The system is a one-dimensional model atom on a grid. Orbital vectors hold
psi(x_k)*sqrt(spacing). Internal units are atomic units.
"""
import numpy as np
from numpy.polynomial import legendre
from scipy.constants import physical_constants, angstrom, femto
from scipy.integrate import solve_ivp
from scipy.linalg import eigh, expm

EV = 1.0 / physical_constants["Hartree energy in eV"][0]
ANG = angstrom / physical_constants["Bohr radius"][0]
FS = femto / physical_constants["atomic unit of time"][0]

# Model parameters, chosen round in eV, angstrom and fs
spacing_A, half_box_A, softening_A = 0.25, 8.0, 1.0
projector_width_A, augmentation_width_A = 0.5, 0.4
q_even, q_odd, augmentation_dipole_A = 0.4, -0.2, 0.1
D0_even_eV, D0_odd_eV, cubic_eV_A2 = 4.0, -2.0, 1.0
field_eV_A, photon_eV, pulse_fs, total_fs = 1.0, 10.0, 1.0, 1.5
kick_per_A, ion_speed_A_fs = 0.5, 1.0
occupation, n_orbitals = 2.0, 2
n_electrons = occupation * n_orbitals

h = spacing_A * ANG
half_points = int(round(half_box_A / spacing_A))
index = np.arange(-half_points, half_points + 1)
x = index * h
N = len(x)
identity = np.eye(N)

# Kinetic energy in the sinc grid basis
difference = index[:, None] - index[None, :]
safe = np.where(difference == 0, 1, difference)
kinetic = np.where(difference == 0, np.pi**2 / 3, 2.0 / safe**2)
kinetic = kinetic * (-1.0) ** np.abs(difference) / (2 * h**2)


def projectors(center=0.0):
    y = x - center
    gauss = np.exp(-y**2 / (2 * (projector_width_A * ANG) ** 2))
    B = np.stack([gauss, y * gauss], axis=1)
    return B / np.linalg.norm(B, axis=0)


B = projectors()
sigma = augmentation_width_A * ANG
g = np.exp(-x**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * np.pi))
Q = np.zeros((2, 2, N))
Q[0, 0], Q[1, 1] = q_even * g, q_odd * g
Q[0, 1] = Q[1, 0] = augmentation_dipole_A * ANG * x * g / sigma**2
q = h * Q.sum(axis=2)
S = identity + B @ q @ B.T
S_inv = np.linalg.inv(S)
D0 = np.diag([D0_even_eV, D0_odd_eV]) * EV
bare = kinetic + B @ D0 @ B.T
coulomb = 1 / np.sqrt((x[:, None] - x[None, :])**2 + (softening_A * ANG)**2)
v_ion = -n_electrons / np.sqrt(x**2 + (softening_A * ANG)**2)
cubic = cubic_eV_A2 * EV * ANG**2


def density(C):
    P = B.T @ C
    rho = occupation * (P.conj() @ P.T).real
    soft = occupation * np.sum(np.abs(C)**2, axis=1) / h
    return soft + np.tensordot(rho, Q, axes=([0, 1], [0, 1]))


def augmented(v):
    """Operator of a local potential, including its augmentation part."""
    return np.diag(v) + B @ (h * (Q @ v)) @ B.T


def mean_field(n):
    return h * (coulomb @ n) - cubic * n**2


def hamiltonian(C, field=0.0):
    return bare + augmented(v_ion + field * x + mean_field(density(C)))


def energy(C, field=0.0):
    n = density(C)
    one_body = occupation * np.vdot(C, bare @ C).real
    local = h * np.sum(n * (v_ion + field * x))
    return (one_body + local + 0.5 * h**2 * n @ coulomb @ n
            - cubic / 3 * h * np.sum(n**3))


def pulse(t):
    if t <= 0 or t >= pulse_fs * FS:
        return 0.0
    envelope = np.sin(np.pi * t / (pulse_fs * FS))**2
    return field_eV_A * EV / ANG * envelope * np.sin(photon_eV * EV * t)


def propagate(start, times, velocity):
    """Adaptive Runge-Kutta solution; velocity(t, C) returns dC/dt."""
    shape = start.shape
    sol = solve_ivp(lambda t, y: velocity(t, y.reshape(shape)).ravel(),
                    (times[0], times[-1]), start.astype(complex).ravel(),
                    method="DOP853", t_eval=times, rtol=1e-9, atol=1e-11)
    assert sol.success
    return sol.y.T.reshape((len(times),) + shape)


def overlap_error(C, metric=S):
    return np.max(np.abs(C.conj().T @ metric @ C - np.eye(C.shape[1])))


# Self-consistent ground state
n = n_electrons * np.exp(-x**2 / (2 * ANG**2))
n *= n_electrons / (h * n.sum())
for iteration in range(1000):
    levels, states = eigh(bare + augmented(v_ion + mean_field(n)), S)
    n_new = density(states[:, :n_orbitals])
    change = np.max(np.abs(n_new - n))
    if change < 1e-10:
        break
    n = n + 0.3 * (n_new - n)
assert change < 1e-10
ground = states[:, :n_orbitals]
H_ground = hamiltonian(ground)

# Driven nonlinear motion, solved without using any conservation law
times = np.linspace(0, total_fs * FS, 151)


def true_velocity(t, C):
    return -1j * (S_inv @ (hamiltonian(C, pulse(t)) @ C))


path = propagate(ground, times, true_velocity)
S_error = max(overlap_error(C) for C in path)
plain = np.array([C.conj().T @ C for C in path])
norms = np.diagonal(plain, axis1=1, axis2=2).real
cross = np.abs(plain[:, 0, 1])
charges = np.array([h * density(C).sum() for C in path])
soft_charges = occupation * norms.sum(axis=1)
after = times >= pulse_fs * FS * (1 + 1e-9)
late_energy = np.array([energy(C) for C in path[after]])
absorbed = late_energy[-1] - energy(ground)
S_values = np.linalg.eigvalsh(S)
assert S_values[0] > 0
assert S_error < 1e-6
assert np.max(np.abs(charges - n_electrons)) < 1e-5
assert np.ptp(norms) > 1e-3 and cross.max() > 1e-3
assert norms.min() > 1 / S_values[-1] - 1e-6
assert norms.max() < 1 / S_values[0] + 1e-6
assert np.ptp(late_energy) < 1e-5

# Energy derivative by finite difference against the Hamiltonian
C_mid = path[40]
field_mid = pulse(times[40])
multiplier = (1 + 0.5j) * np.exp(-(x - 0.3 * ANG)**2 / (2 * ANG**2))
direction = multiplier[:, None] * C_mid
step = 1e-4
dE_numeric = (energy(C_mid + step * direction, field_mid)
              - energy(C_mid - step * direction, field_mid)) / (2 * step)
H_mid = hamiltonian(C_mid, field_mid)
dE_H = 2 * occupation * np.vdot(direction, H_mid @ C_mid).real
v_mean = mean_field(density(C_mid))
H_unscreened = H_mid - B @ (h * (Q @ v_mean)) @ B.T
dE_unscreened = 2 * occupation * np.vdot(direction, H_unscreened @ C_mid).real
assert abs(dE_numeric - dE_H) < 1e-6
assert abs(dE_numeric - dE_unscreened) > 1e-2

# Stationarity of the action, by Gauss-Legendre quadrature in time
M = 48
u, weights = legendre.leggauss(M)
to_derivative = (legendre.legvander(u, M - 2) @ legendre.legder(np.eye(M))
                 @ np.linalg.inv(legendre.legvander(u, M - 1)))


def time_nodes(start, length):
    return np.concatenate([[start], start + (u + 1) * length / 2,
                           [start + length]])


window_fs = 0.2
window = window_fs * FS
nodes = time_nodes(times[40], window)


def action(orbit):
    rate = np.tensordot(to_derivative, orbit, axes=(1, 0)) * 2 / window
    lagrangian = [occupation * np.vdot(C, 1j * (S @ dC)).real
                  - energy(C, pulse(t))
                  for C, dC, t in zip(orbit, rate, nodes[1:-1])]
    return np.dot(weights, lagrangian) * window / 2


def first_variation(orbit):
    bump = (1 - u**2)**2
    delta = bump[:, None, None] * multiplier[None, :, None] * orbit
    return (action(orbit + step * delta)
            - action(orbit - step * delta)) / (2 * step)


true_orbit = propagate(C_mid, nodes, true_velocity)[1:-1]
no_S_orbit = propagate(C_mid, nodes, lambda t, C:
                       -1j * (hamiltonian(C, pulse(t)) @ C))[1:-1]
dA_true = first_variation(true_orbit)
dA_no_S = first_variation(no_S_orbit)
assert abs(dA_no_S) > 1e-2
assert abs(dA_true) < 1e-4 * abs(dA_no_S)

# Exponential propagator for a constant Hamiltonian
frozen_fs = 0.5
t_frozen = frozen_fs * FS
U = expm(-1j * S_inv @ H_ground * t_frozen)
U_S_error = np.linalg.norm(U.conj().T @ S @ U - S, 2)
U_plain_error = np.linalg.norm(U.conj().T @ U - identity, 2)
U_spectral = (states * np.exp(-1j * levels * t_frozen)) @ states.T @ S
# The eigenstates in use belong to the converged density
spectral_error = np.linalg.norm(U - U_spectral, 2)
direct = propagate(C_mid, np.array([0.0, t_frozen]),
                   lambda t, C: -1j * (S_inv @ (H_ground @ C)))[-1]
direct_error = np.linalg.norm(U @ C_mid - direct)
assert U_S_error < 1e-8 and U_plain_error > 1e-2
assert spectral_error < 1e-6 and direct_error < 1e-5

# Time-dependent Hamiltonian: ordered product against one exponential
X = augmented(x)
reference = propagate(ground, np.array([0.0, pulse_fs * FS]), lambda t, C:
                      -1j * (S_inv @ ((H_ground + pulse(t) * X) @ C)))[-1]


def midpoint_product(steps):
    dt = pulse_fs * FS / steps
    C = ground.astype(complex)
    for k in range(steps):
        C = expm(-1j * dt * S_inv @ (H_ground + pulse((k + 0.5) * dt) * X)) @ C
    return C


coarse_steps, fine_steps = 150, 300
coarse, fine = midpoint_product(coarse_steps), midpoint_product(fine_steps)
coarse_error = np.linalg.norm(coarse - reference)
fine_error = np.linalg.norm(fine - reference)
sample = (np.arange(4000) + 0.5) * pulse_fs * FS / 4000
mean_pulse = np.mean([pulse(t) for t in sample])
single = expm(-1j * pulse_fs * FS * S_inv
              @ (H_ground + mean_pulse * X)) @ ground
single_error = np.linalg.norm(single - reference)
assert 3.5 < coarse_error / fine_error < 4.5
assert overlap_error(fine) < 1e-9 and overlap_error(single) < 1e-9
assert single_error > 10 * fine_error

# Impulsive optical kick, compared with short rectangular pulses
kick = kick_per_A / ANG
kicked = expm(-1j * kick * S_inv @ X) @ ground
bare_kicked = np.exp(-1j * kick * x)[:, None] * ground
short_errors = []
for duration in (0.002, 0.001):
    short = expm(-1j * S_inv @ (H_ground * duration + kick * X)) @ ground
    short_errors.append(np.linalg.norm(short - kicked))
assert 1.9 < short_errors[0] / short_errors[1] < 2.1
assert overlap_error(kicked) < 1e-10
assert overlap_error(bare_kicked) > 1e-4

# Moving projectors: the need for fixed ions
speed = ion_speed_A_fs * ANG / FS
moving_fs = 0.3
moving_nodes = time_nodes(0.0, moving_fs * FS)


def moving_S(t):
    P = projectors(speed * t)
    return identity + P @ q @ P.T


def S_rate(t):
    return (moving_S(t + 1e-3) - moving_S(t - 1e-3)) / 2e-3


first = ground[:, :1]
naive = propagate(first, moving_nodes, lambda t, C:
                  np.linalg.solve(moving_S(t), -1j * (H_ground @ C)))
corrected = propagate(first, moving_nodes, lambda t, C: np.linalg.solve(
    moving_S(t), -1j * (H_ground @ C) - 0.5 * (S_rate(t) @ C)))
final_S = moving_S(moving_nodes[-1])
drift = np.vdot(naive[-1], final_S @ naive[-1]).real - 1
rates = [np.vdot(C, S_rate(t) @ C).real
         for C, t in zip(naive[1:-1], moving_nodes[1:-1])]
drift_integral = np.dot(weights, rates) * moving_fs * FS / 2
corrected_error = overlap_error(corrected[-1], final_S)
assert abs(drift) > 1e-3
assert abs(drift - drift_integral) < 1e-5
assert corrected_error < 1e-6

print(f"grid spacing, half box: {spacing_A}, {half_box_A} angstrom")
print(f"Coulomb softening: {softening_A} angstrom")
print(f"projector, augmentation widths: {projector_width_A}, "
      f"{augmentation_width_A} angstrom")
print(f"q even, q odd: {q[0, 0]:.3f}, {q[1, 1]:.3f} (no unit)")
print(f"augmentation dipole: {h * np.sum(x * Q[0, 1]) / ANG:.3f} angstrom")
print(f"bare D even, odd: {D0_even_eV}, {D0_odd_eV} eV")
print(f"cubic energy coefficient: {cubic_eV_A2} eV angstrom^2")
print(f"electrons, orbitals: {n_electrons:.0f}, {n_orbitals}")
print(f"field amplitude: {field_eV_A} eV/angstrom")
print(f"photon energy: {photon_eV} eV")
print(f"pulse, total time: {pulse_fs}, {total_fs} fs")
print(f"S eigenvalues min, max: {S_values[0]:.4f}, {S_values[-1]:.4f}")
print("lowest three levels:", np.round(levels[:3] / EV, 3), "eV")
print(f"initial ordinary norms: {norms[0, 0]:.5f}, {norms[0, 1]:.5f}")
for j in range(n_orbitals):
    print(f"orbital {j+1} ordinary norm min, max: "
          f"{norms[:, j].min():.5f}, {norms[:, j].max():.5f}")
print(f"largest ordinary cross overlap: {cross.max():.5f}")
print(f"largest S-overlap error: {S_error:.1e}")
print(f"soft charge min, max: {soft_charges.min():.5f}, "
      f"{soft_charges.max():.5f} electrons")
print(f"full charge error: {np.max(np.abs(charges-n_electrons)):.1e} electrons")
print(f"absorbed energy: {absorbed / EV:.4f} eV")
print(f"energy spread after pulse: {np.ptp(late_energy) / EV:.1e} eV")
print(f"dE finite difference: {dE_numeric / EV:.5f} eV")
print(f"dE from H: {dE_H / EV:.5f} eV")
print(f"dE without mean field in D: {dE_unscreened / EV:.5f} eV")
print(f"action window: {times[40] / FS:.2f} to "
      f"{(times[40] + window) / FS:.2f} fs")
print(f"action variation, true path: {dA_true:.1e} hbar")
print(f"action variation, S omitted: {dA_no_S:.5f} hbar")
print(f"constant-H propagation time: {frozen_fs} fs")
print(f"norm of U^dagger S U - S: {U_S_error:.1e}")
print(f"norm of U^dagger U - 1: {U_plain_error:.5f}")
print(f"exponential minus spectral form: {spectral_error:.1e}")
print(f"exponential minus direct solution: {direct_error:.1e}")
print(f"midpoint error, {coarse_steps} steps: {coarse_error:.3e}")
print(f"midpoint error, {fine_steps} steps: {fine_error:.3e}")
print(f"midpoint error ratio: {coarse_error / fine_error:.3f}")
print(f"midpoint S-overlap error: {overlap_error(fine):.1e}")
print(f"single-exponential state error: {single_error:.4f}")
print(f"single-exponential S-overlap error: {overlap_error(single):.1e}")
print(f"kick strength: {kick_per_A} 1/angstrom")
print(f"augmented kick S-overlap error: {overlap_error(kicked):.1e}")
print(f"bare phase S-overlap error: {overlap_error(bare_kicked):.5f}")
print(f"short-pulse error ratio: {short_errors[0]/short_errors[1]:.3f}")
print(f"projector speed, time: {ion_speed_A_fs} angstrom/fs, {moving_fs} fs")
print(f"moving-S norm drift: {drift:.6f}")
print(f"integral of <dS/dt>: {drift_integral:.6f}")
print(f"norm error with half dS/dt: {corrected_error:.1e}")
print("success")
```

Output:

```
grid spacing, half box: 0.25, 8.0 angstrom
Coulomb softening: 1.0 angstrom
projector, augmentation widths: 0.5, 0.4 angstrom
q even, q odd: 0.400, -0.200 (no unit)
augmentation dipole: 0.100 angstrom
bare D even, odd: 4.0, -2.0 eV
cubic energy coefficient: 1.0 eV angstrom^2
electrons, orbitals: 4, 2
field amplitude: 1.0 eV/angstrom
photon energy: 10.0 eV
pulse, total time: 1.0, 1.5 fs
S eigenvalues min, max: 0.8000, 1.4000
lowest three levels: [-8.801  1.347  2.227] eV
initial ordinary norms: 0.73671, 1.07501
orbital 1 ordinary norm min, max: 0.73671, 0.76083
orbital 2 ordinary norm min, max: 1.05290, 1.07501
largest ordinary cross overlap: 0.08273
largest S-overlap error: 1.9e-11
soft charge min, max: 3.62158, 3.63457 electrons
full charge error: 2.5e-11 electrons
absorbed energy: 0.4918 eV
energy spread after pulse: 1.2e-11 eV
dE finite difference: -27.72170 eV
dE from H: -27.72170 eV
dE without mean field in D: -55.54161 eV
action window: 0.40 to 0.60 fs
action variation, true path: -1.2e-07 hbar
action variation, S omitted: -1.87128 hbar
constant-H propagation time: 0.5 fs
norm of U^dagger S U - S: 3.9e-14
norm of U^dagger U - 1: 0.23084
exponential minus spectral form: 9.0e-11
exponential minus direct solution: 1.6e-08
midpoint error, 150 steps: 1.288e-04
midpoint error, 300 steps: 3.221e-05
midpoint error ratio: 4.000
midpoint S-overlap error: 3.0e-15
single-exponential state error: 0.2940
single-exponential S-overlap error: 8.9e-14
kick strength: 0.5 1/angstrom
augmented kick S-overlap error: 6.7e-16
bare phase S-overlap error: 0.05612
short-pulse error ratio: 2.000
projector speed, time: 1.0 angstrom/fs, 0.3 fs
moving-S norm drift: -0.048678
integral of <dS/dt>: -0.048678
norm error with half dS/dt: 4.4e-11
success
```
